# Current for Half-Probability Switching of a Spin-Torque Memory Cell

## The problem

A perpendicular magnetic tunnel junction stores a bit in the direction of one small magnetic layer, the free layer. Its moment lies along \(+\hat z\) or \(-\hat z\). An energy barrier \(E=\Delta k_BT\) separates the two states, with \(\Delta=60\) at \(T=300\) K. A rectangular current pulse of length \(t=1\) ms pushes the moment from \(+\hat z\) towards \(-\hat z\). The current \(I\) is below the threshold \(I_c\) at which the initial state would become unstable without thermal noise, so switching needs help from thermal agitation. The attempt time is \(\tau_0=1\) ns and is taken as independent of current. Write \(i=I/I_c\).

(a) Treat the free layer as one rigid moment and find how the current drives \(z=\cos\theta\), where \(\theta\) is the angle from \(+\hat z\).

(b) Show that the barrier under current is \(\Delta(1-i)^2\), in units of \(k_BT\). This is the meaning of "quadratic current scaling" here.

(c) Find the switching probability \(P\) after a pulse of length \(t\).

(d) Which value of \(i\) gives \(P=1/2\)?

(e) How sharply does \(P\) rise with current near that point?

(f) Convert the answer to microamperes for damping \(\alpha=0.01\), spin polarization \(p_s=0.6\) and a start parallel to the fixed layer.

SI units and engineering units are used; magnetic fields are given in tesla.

## Hints

**For (a).** The equation of motion contains \(\dot{\mathbf m}\) on both sides. Take its cross product with \(\mathbf m\) and use \(\mathbf m\cdot\dot{\mathbf m}=0\).

**For (b).** Thermal noise makes \(z\) diffuse. Fix the strength of the diffusion by requiring the Boltzmann distribution at zero current. Then ask which distribution carries no flux when the current is on.

**For (c).** If the moment forgets its past much faster than it escapes, the chance of escape per unit time is constant.

**For (d).** First find the mean escape time that gives one half. Its logarithm tells how much barrier must remain.

**For (e).** Differentiate \(t/\tau\) before inserting numbers.

**For (f).** At threshold, the torque from the current cancels the damping torque at the pole.

## Full solution

### (a) Motion of the moment

Let \(\mathbf m\) be the unit vector along the moment, \(M_s\) the magnetization and \(V\) the volume. The anisotropy energy is \(-\tfrac12M_sVB_kz^2\), which corresponds to a field \(B_kz\) along \(\hat z\). Its barrier, between \(z=1\) and \(z=0\), is \(E=\tfrac12M_sVB_k\). For later use, allow also a constant field \(b\) along \(-\hat z\), so that \(B=B_kz-b\). With \(\gamma>0\), the Landau-Lifshitz-Gilbert equation with a damping-like spin torque is

\[
\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\dot{\mathbf m},\qquad
\mathbf T=-\gamma B\,\mathbf m\times\hat z+\gamma a\,\mathbf m\times(\mathbf m\times\hat z).
\]

The torque strength, expressed as a field, is \(a=\hbar\eta I/(2eM_sV)\), with \(\eta\) the torque efficiency. Positive \(I\) denotes the direction that destabilizes \(z=1\).

Cross the equation with \(\mathbf m\). Since \(\mathbf m\) is a unit vector perpendicular to \(\dot{\mathbf m}\), \(\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}\), and

\[
\mathbf m\times\dot{\mathbf m}=\mathbf m\times\mathbf T-\alpha\dot{\mathbf m}.
\]

Inserting this on the right-hand side of the first equation gives

\[
(1+\alpha^2)\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\mathbf T .
\]

Now take the \(z\) component. The vector \(\mathbf m\times\hat z\) has none, while \(\mathbf m\times(\mathbf m\times\hat z)=z\mathbf m-\hat z\) has the component \(z^2-1\). Therefore \(T_z=-\gamma a(1-z^2)\). In \(\mathbf m\times\mathbf T\), the field term contributes \(+\gamma B(1-z^2)\). The current term contributes a multiple of \(\mathbf m\times\hat z\), hence nothing. Together,

\[
\dot z=\frac{\gamma(1-z^2)}{1+\alpha^2}\,\bigl[\alpha(B_kz-b)-a\bigr].
\]

Define \(k=\alpha\gamma B_k/(1+\alpha^2)\), \(i=a/(\alpha B_k)\) and \(h=b/B_k\). Then

\[
\dot z=k(1-z^2)(z-i-h).
\]

Set \(h=0\) until the second variation. Near \(z=1\), the small distance \(u=1-z\) obeys \(\dot u=-2k(1-i)u\). It shrinks for \(i<1\) and grows for \(i>1\), so \(i=1\) is the threshold and \(i=I/I_c\), as required.

### (b) The barrier under current

The random thermal field turns the moment equally in all directions, so \(\mathbf m\) diffuses isotropically on the unit sphere. For the probability density \(p(z)\), the diffusive flux is then \(-D(1-z^2)p'\). Adding the drift gives the total flux towards larger \(z\),

\[
J=k(1-z^2)(z-i)\,p-D(1-z^2)\,p'.
\]

At \(i=0\) the equilibrium density must be \(p\propto e^{\Delta z^2}\), for which \(p'=2\Delta z\,p\). Zero flux requires \(kz=2D\Delta z\), so \(D=k/(2\Delta)\). The model assumes that the current adds no noise of its own and keeps this \(D\).

With the current on, zero flux requires \(p'/p=2\Delta(z-i)\). This integrates to \(p\propto e^{-U}\) with

\[
U(z)=\Delta(-z^2+2iz)=\Delta i^2-\Delta(z-i)^2 .
\]

\(U\) is an effective potential in units of \(k_BT\). It is not an energy of the layer, because the current does work on the moment. The second form shows a maximum at \(z=i\) of height \(\Delta i^2\). At the starting pole, \(U(1)=\Delta i^2-\Delta(1-i)^2\). The barrier is

\[
U(i)-U(1)=\Delta(1-i)^2 .
\]

One factor \(1-i\) comes from the shorter distance between pole and saddle, the other from the weaker restoring drift along it. At \(i=0\) the full barrier returns; at \(i=1\) it vanishes. The result relies on the symmetry about \(\hat z\), which let \(z\) obey an equation of its own.

The barrier for the way back, from \(z=-1\), is \(U(i)-U(-1)=\Delta(1+i)^2\), which is at least \(\Delta\). Returns during the pulse can be ignored.

### (c) The switching probability

Inside the well, small deviations decay on average at the rate \(2k(1-i)\) found in (a). If this is much faster than escape, the chance of escape in \(dt\) is \(dt/\tau\) whatever happened before. The probability \(S\) of not yet having switched obeys \(dS/dt=-S/\tau\) with \(S(0)=1\). Hence \(S=e^{-t/\tau}\) and

\[
P=1-e^{-t/\tau},\qquad \tau=\tau_0\,e^{\Delta(1-i)^2}.
\]

Without current, \(\tau=\tau_0e^{60}=1.14\times10^{17}\) s, and a 1 ms interval switches the cell with probability \(8.8\times10^{-21}\).

### (d) The required current

Solve for a general \(P\) first. From \(e^{-t/\tau}=1-P\) follows \(\tau=t/\ln[1/(1-P)]\). Equating this to \(\tau_0e^{\Delta(1-i)^2}\) and taking the logarithm gives

\[
\Delta(1-i)^2=\ln\frac{t}{\tau_0\ln[1/(1-P)]}.
\]

Below threshold \(1-i\) is positive, which selects the positive root:

\[
i=1-\sqrt{\frac1\Delta\ln\frac{t}{\tau_0\ln[1/(1-P)]}} .
\]

The other root has \(i>1\), where no barrier exists, and is discarded. For \(P=1/2\) the inner logarithm is \(\ln2=0.6931\), and the numbers follow in order:

\[
\tau=\frac{1\ \text{ms}}{0.6931}=1.4427\ \text{ms},\qquad
\ln\frac{\tau}{\tau_0}=\ln(1.4427\times10^{6})=14.182,
\]

\[
(1-i)^2=\frac{14.182}{60}=0.2364,\qquad 1-i=0.4862,\qquad i=0.514 .
\]

The required current is about 0.51 times threshold. The current lowers the barrier from 60 to about 14 \(k_BT\), and in half of all attempts thermal agitation does the rest within a millisecond.

The assumption in (c) can now be checked. With \(k=2.29\times10^8\) s\(^{-1}\), which the first variation derives from \(\tau_0\), the relaxation time of small deviations, \(1/[2k(1-i)]\), is 4.5 ns. Larger deviations take somewhat longer, but still far less than 1.44 ms.

The meaning given to "quadratic" matters. A barrier \(\Delta(1-i^2)\) would give \(i=\sqrt{1-0.2364}=0.874\), and a linear barrier \(\Delta(1-i)\) would give \(i=1-0.2364=0.764\). For the rigid moment with axial symmetry, part (b) selects \(\Delta(1-i)^2\).

The formula has two ends. For very long pulses \(i\) falls to zero at \(t=\tau_0e^{\Delta}\ln2\), about \(8\times10^{16}\) s; beyond that, the cell leaves its initial state at least once without any current, with more than even odds. In this limit the way back has the same barrier, so \(P\) no longer tells in which state the cell ends. For short pulses \(i\) approaches 1, but the formula fails before that. A 10 ns pulse would leave a barrier of \(\ln(10/0.6931)=2.7\) \(k_BT\), hence \(1-i=0.21\) and a relaxation time of about 10 ns. The moment then has no time to forget its past, and its motion must be followed in detail. The full diffusion problem of (b), with the same \(k\) and a thermal start, needs \(i\approx1.9\) for even odds at 10 ns, well above threshold, where the formula gives 0.79. At 100 ns it needs about 0.85 against 0.71.

### (e) Sharpness of the transition

Since \(t/\tau=(t/\tau_0)e^{-\Delta(1-i)^2}\), its derivative with respect to \(i\) is \((t/\tau)\,2\Delta(1-i)\). Therefore

\[
\frac{dP}{di}=e^{-t/\tau}\,\frac t\tau\,2\Delta(1-i).
\]

At the midpoint \(e^{-t/\tau}=1/2\) and \(t/\tau=\ln2\), so

\[
\frac{dP}{di}=\Delta(1-i)\ln2=60\times0.4862\times0.6931=20.2 .
\]

A change in current of 0.01 \(I_c\) changes the probability by about 20 percentage points. The general formula in (d) puts 10 percent switching at \(i=0.483\) and 90 percent at \(i=0.535\). The lower point is farther from the midpoint because \(\ln[1/(1-P)]\) falls by a factor 6.6 from \(P=0.5\) to \(0.1\), but rises by only 3.3 from \(0.5\) to \(0.9\).

Pulse length acts more gently, since it enters only through the logarithm of \(t/\tau_0\). With \(\tau_0\) fixed, a 10 ms pulse needs \(i=0.476\) and a 0.1 ms pulse \(i=0.555\). An error of a factor ten in the attempt time moves the answer by the same 0.04.

### (f) The current in microamperes

At threshold \(a=\alpha B_k\). With the definition of \(a\) and \(M_sVB_k=2E\),

\[
I_c=\frac{2e\alpha M_sVB_k}{\hbar\eta}=\frac{4e\alpha E}{\hbar\eta}.
\]

For a tunnel junction at fixed current, the model efficiency is \(\eta(z)=p_s/(1+p_s^2z)\). At the parallel start it equals \(0.6/1.36=0.441\), and this value is kept constant during the reversal. With \(E=60\,k_BT=1.551\) eV, the threshold is \(I_c=34.2\) µA. The required current is \(0.5138\times34.23=17.6\) µA.

### The model beside a real cell

The numbers resemble a spin-torque memory cell with a CoFeB-type free layer and an MgO barrier. Taking rough values \(M_s=1\) MA/m and a thickness of 1.5 nm, the barrier, attempt time and damping imply \(B_k=130\) mT and a diameter of 57 nm. This field is on the low side; several hundred millitesla is common. The pulse is also far longer than a memory's write pulse, which lasts nanoseconds to tens of nanoseconds. Millisecond pulses belong to the characterization of cells.

Several simplifications can be sized one at a time, with \(I_c\) and all else held fixed:

- **Torque efficiency.** Using \(\eta(z)\) instead of its starting value lowers \(i\) to 0.481, because the torque grows as the moment turns.
- **Temperature.** At 358 K with the same barrier energy, \(\Delta=50.3\) and \(i=0.469\).
- **Spread between cells.** A \(\Delta\) 10 percent lower or higher gives 0.488 or 0.536. In a real set of cells the threshold varies too: by (f), \(I_c\) is proportional to \(E\). If damping and efficiency are the same in all cells, and \(i\) is taken relative to each cell's own threshold, the required currents are 15.0 and 20.2 µA, against 17.6 µA for the nominal cell.
- **Heating.** A resistance-area product of 10 Ω µm² gives 3.9 kΩ and 69 mV. If the heat spreads into oxide on one side, with conductivity \(\kappa=1.4\) W/(m K), a disc of diameter \(d\) and resistance \(R\) warms by \(I^2R/(2\kappa d)\), about 8 K, and \(i\) becomes 0.508.

Across a 1 nm tunnel barrier, 69 mV is 0.69 MV/cm, well below the roughly 10 MV/cm at which such barriers break down.

The rigid moment is the assumption most open to doubt. For an exchange stiffness of 15 pJ/m, a domain wall is about 48 nm wide, not much less than the diameter. The formula for a wall much narrower than the layer gives a cost of 81.5 \(k_BT\) at zero current, against 60 for uniform rotation. Here the wall nearly fills the layer, so the formula overestimates the cost. With only exchange \(A\) and anisotropy \(K=\tfrac12M_sB_k\) in a disc, the uniform saddle at zero current becomes unstable for diameters above \(3.68\sqrt{A/K}\approx56\) nm. This cell lies just past that limit: its lowest saddle is slightly non-uniform, and the barrier is only about 0.03 \(k_BT\) below 60. At 70 nm the same model gives about 85 \(k_BT\) against 91 for uniform rotation. None of this says anything about the path under current. A wider cell would favour the wall. The resulting shift in \(i\) is not determined here.

## Variation 1: an attempt time that depends on current

*Suppose 1 ns is the attempt time at zero current. How does the answer change when its current dependence is included?*

Consider a steady leakage \(j\) from the well towards smaller \(z\). With \(D=k/(2\Delta)\), the flux in (b) can be written as

\[
j=-J=D(1-z^2)\,e^{-U}\frac{d}{dz}\bigl(p\,e^{U}\bigr).
\]

Divide by \(D(1-z^2)e^{-U}\) and integrate from beyond the saddle, where \(p\,e^U\approx0\), into the well, where \(p\,e^U\) is nearly a constant \(C\). The well holds the probability \(n=C\int e^{-U}dz\), so the escape time is

\[
\tau=\frac nj=\frac1D\int_{\text{saddle}}\frac{e^{U}}{1-z^2}\,dz\int_{\text{well}}e^{-U}dz .
\]

At the saddle \(U=\Delta i^2-\Delta(z-i)^2\), and the first integral is approximately \(e^{U(i)}\sqrt{\pi/\Delta}/(1-i^2)\). At the pole the slope of \(U\) is \(-2\Delta(1-i)\), and the second is approximately \(e^{-U(1)}/[2\Delta(1-i)]\). With \(1/D=2\Delta/k\),

\[
\tau=\frac{\tau_0}{(1-i^2)(1-i)}\,e^{\Delta(1-i)^2},\qquad \tau_0=\frac1k\sqrt{\frac\pi\Delta}.
\]

This holds to leading order for a barrier of many \(k_BT\). Setting \(\tau_0=1\) ns gives the value of \(k\) used in (d). The condition for one half becomes

\[
\Delta(1-i)^2=14.182+\ln\bigl[(1-i^2)(1-i)\bigr].
\]

At \(i=0.5138\) the attempt time has grown by a factor 2.795, and the logarithm is \(-1.028\). Then \(1-i=\sqrt{13.154/60}=0.468\) and \(i=0.532\). Repeating the step converges to 0.533.

A numerical solution of the full diffusion problem, starting from thermal equilibrium and counting a crossing of \(z=0\) as switching, gives 0.5345. The remaining difference is mostly the next order in the inverse barrier: near this current, the integrated escape time exceeds the leading-order formula by about 8 percent (7 percent at \(i=0.514\)). At 0.5345 the same solution gives \(P=0.129\), 0.500 and 0.875 after 0.2, 1 and 3 ms, in agreement with the exponential law.

The correction is therefore \(+0.02\). The transition also becomes slightly less sharp: the slope \(dP/di\) at the midpoint is about 18 instead of 20. If 1 ns is instead the attempt time at the operating current, the answer 0.514 stands to within about 0.001.

## Variation 2: an opposing stray field

*A field of 5 mT points along \(-\hat z\). What current is needed now, with the attempt time again constant?*

In the equation of motion from (a), \(i\) and \(h\) enter only as the sum \(i+h\). The steps of (b) then give the barrier \(\Delta(1-i-h)^2\), valid for \(i+h<1\). The sum must equal the old answer, so

\[
i=0.5138-h,\qquad h=\frac{5\ \text{mT}}{130\ \text{mT}}=0.0385,\qquad i=0.475 .
\]

Here \(I_c\) is still the threshold without the field. A field along \(+\hat z\) would raise the requirement to 0.552.

The easier write has a price. At zero current the barrier of the initial state drops to \(60\,(1-0.0385)^2=55.5\) \(k_BT\), and its mean lifetime shortens by a factor \(e^{4.5}\), about 90. The numerical output below gives most of the computed values with more digits.

## Numbers as computed

```
barrier Delta = 60 kT; attempt time = 1 ns; pulse = 1 ms
temperature = 300 K; barrier energy = 1.551 eV
ln 2 = 0.6931
required mean time t/ln2 = 1.4427 ms
required time / attempt time = 1.4427e+06
its logarithm = barrier left = 14.182 kT
barrier left / Delta = 0.2364
square root = 1 - i = 0.4862
REQUIRED CURRENT I/Ic = 0.5138
slope dP/di at midpoint = 20.22
I/Ic for 10 % and 90 % switching = 0.4825, 0.5349
zero-current mean time = 1.14e+17 s
zero-current switching probability in pulse = 8.76e-21
other reading, barrier Delta(1-i): I/Ic = 0.7636
other reading, barrier Delta(1-i^2): I/Ic = 0.8739
damping = 0.01; polarization = 0.6; torque efficiency = 0.441
magnetization = 1.0 MA/m; free-layer thickness = 1.5 nm
relaxation rate k = 2.288e+08 1/s; anisotropy field = 130.0 mT
junction diameter = 57.0 nm
threshold current Ic = 34.23 uA; required current = 17.59 uA
attempt time at required current / at zero = 2.795
integrated escape time / formula at required current = 1.0722
I/Ic with current-dependent attempt time, formula = 0.5330
I/Ic from full Fokker-Planck solution = 0.5345
P after 0.2 ms: Fokker-Planck = 0.1294, exponential = 0.1294
P after 1.0 ms: Fokker-Planck = 0.5000, exponential = 0.4999
P after 3.0 ms: Fokker-Planck = 0.8750, exponential = 0.8749
opposing stray field = 5 mT = 0.0385 Bk; I/Ic = 0.4754
I/Ic with angle-dependent torque at fixed current = 0.4812
resistance-area product = 10 ohm um2; resistance = 3922 ohm
voltage = 69.0 mV; oxide = 1 nm; field = 0.69 MV/cm
oxide heat conductivity = 1.4 W/(m K); heating = 7.6 K; I/Ic = 0.5077
at 358 K, same barrier energy: Delta = 50.3; I/Ic = 0.4689
I/Ic for Delta 10 % lower, higher = 0.4875, 0.5364
I/Ic for attempt time 0.1 ns, 10 ns = 0.4758, 0.5550
exchange stiffness = 15 pJ/m; wall width = 47.7 nm
zero-current wall barrier = 81.5 kT (uniform rotation: 60 kT)
```
